\section*{The Liechtenstein DFT+U functional and its orbital potential from Hartree-Fock theory}

\section{Two orbitals and two electrons}

Take two electrons of the same spin. Each can be on an atom, in the orthonormal orbitals $1$ and $2$, or in the surroundings. Suppose that they interact only when both are on the atom, and that their energy is then $W$. Let them occupy orthonormal orbitals $\psi_1,\psi_2$ of the whole system in a Slater determinant, and write $A_{ai}=\langle a|\psi_i\rangle$ for the amplitude of $\psi_i$ on atomic orbital $a$.

The amplitude for finding both electrons on the atom is $\det A$, up to a sign. The matrix
\begin{equation}
n_{ac}=\sum_i A_{ai}A_{ci}^*,\qquad n=AA^\dagger,
\end{equation}
describes the occupation of the atom. The probability of double occupation is $|\det A|^2=\det(AA^\dagger)=\det n$, so the mean interaction energy is
\begin{equation}
E=W\det n=W(n_{11}n_{22}-n_{12}n_{21}).
\label{pair}
\end{equation}
The first product is what independent populations would give. The second is the exchange term, and it needs the off-diagonal occupations. If the parts of $\psi_1$ and $\psi_2$ on the atom are proportional to each other, the columns of $A$ are linearly dependent, so $\det n=0$ and the energy vanishes.

Differentiation gives
\begin{equation}
dE=W(n_{22}dn_{11}+n_{11}dn_{22}-n_{21}dn_{12}-n_{12}dn_{21}).
\end{equation}
We define the potential matrix by $dE=\mathrm{Tr}(V\,dn)=\sum_{ac}V_{ac}\,dn_{ca}$. The coefficient of $dn_{21}$ is therefore $V_{12}$, and
\begin{equation}
V=W\begin{pmatrix}n_{22}&-n_{12}\\-n_{21}&n_{11}\end{pmatrix}.
\label{pairpot}
\end{equation}

The determinant assumption matters. Consider instead the state in which both electrons are on the atom with amplitude $1/\sqrt2$ and both are in two surrounding orbitals with amplitude $1/\sqrt2$. Then $n=\tfrac12\mathbf 1$ and (\ref{pair}) gives $W/4$, but the true energy is $W/2$. The occupation matrix does not record that the electrons arrive together.

\section{Assumptions and the energy theorem}

Let a shell of angular momentum $l$ have $M=2l+1$ orthonormal orbitals $\varphi_a$. Its Coulomb tensor is
\begin{equation}
\langle ab|V|cd\rangle=\iint\varphi_a^*(1)\varphi_b^*(2)V(1,2)\varphi_c(1)\varphi_d(2),
\label{tensor}
\end{equation}
where $V(1,2)=V(2,1)$ is real and may be screened. Exchanging the integration variables, or taking the complex conjugate, gives
\begin{equation}
\langle ab|V|cd\rangle=\langle ba|V|dc\rangle,\qquad
\langle ab|V|cd\rangle^*=\langle cd|V|ab\rangle.
\label{sym}
\end{equation}
The on-site interaction operator is
\begin{equation}
\hat H_{ee}=\frac12\sum_{\sigma\sigma'}\sum_{abcd}\langle ab|V|cd\rangle
c_{a\sigma}^\dagger c_{b\sigma'}^\dagger c_{d\sigma'}c_{c\sigma}.
\label{operator}
\end{equation}
The occupation matrices are $n^\sigma_{ac}=\langle c_{c\sigma}^\dagger c_{a\sigma}\rangle$, with $n=n^\uparrow+n^\downarrow$, $N_\sigma=\mathrm{Tr}\,n^\sigma$ and $N=N_\uparrow+N_\downarrow$. Note the index order. A convention with $\langle c_a^\dagger c_c\rangle$ as element $ac$ uses the transpose of this matrix.

\paragraph{Lemma 1.} In a Slater determinant $|\Phi\rangle$, for any orthonormal one-electron states $p,q,r,s$, spin included,
\begin{equation}
\langle c_p^\dagger c_q^\dagger c_s c_r\rangle
=\langle c_p^\dagger c_r\rangle\langle c_q^\dagger c_s\rangle
-\langle c_p^\dagger c_s\rangle\langle c_q^\dagger c_r\rangle .
\label{wick}
\end{equation}

\paragraph{Proof.} Complete the occupied orbitals $\psi_i$ to an orthonormal basis with annihilation operators $a_i$. Then $c_r=\sum_i\psi_i(r)a_i$, where $\psi_i(r)=\langle r|\psi_i\rangle$. Unoccupied orbitals drop out because $a_i|\Phi\rangle=0$. The left side is
\begin{equation}
\sum_{ijkm}^{\rm occ}\psi_i^*(p)\psi_j^*(q)\psi_k(s)\psi_m(r)
\langle a_i^\dagger a_j^\dagger a_k a_m\rangle .
\end{equation}
The two orbitals removed must be the two restored. For $m=i$, $k=j$ and $i\ne j$ the expectation value is $+1$. For $m=j$, $k=i$ one anticommutation makes it $-1$. For $i=j$ it is zero. All cases are contained in $\delta_{im}\delta_{jk}-\delta_{ik}\delta_{jm}$. Since $\langle c_p^\dagger c_r\rangle=\sum_i^{\rm occ}\psi_i^*(p)\psi_i(r)$, the two terms are those of (\ref{wick}). $\square$

\paragraph{Theorem 1.} Let the whole system be in one Slater determinant whose occupied orbitals each have spin up or spin down. Then $\langle\hat H_{ee}\rangle=E_{ee}$ with
\begin{equation}
E_{ee}=\frac12\sum_{abcd}\langle ab|V|cd\rangle
\Big[n_{ca}n_{db}-\sum_\sigma n^\sigma_{da}n^\sigma_{cb}\Big].
\label{energy}
\end{equation}

\paragraph{Proof.} Apply Lemma 1 to (\ref{operator}) with $p=a\sigma$, $q=b\sigma'$, $r=c\sigma$, $s=d\sigma'$. The first product is $n^\sigma_{ca}n^{\sigma'}_{db}$, and its spin sum is $n_{ca}n_{db}$. The second contains $\langle c_{a\sigma}^\dagger c_{d\sigma'}\rangle\langle c_{b\sigma'}^\dagger c_{c\sigma}\rangle$. With collinear spin it vanishes unless $\sigma=\sigma'$, when it equals $n^\sigma_{da}n^\sigma_{cb}$. $\square$

In the exchange term, interchange the summation labels $c$ and $d$. Splitting $n_{ca}n_{db}$ into equal and opposite spins then gives the usual form of the Liechtenstein interaction energy:
\begin{align}
E_{ee}=\frac12\sum_{\sigma}\sum_{abcd}\Big\{&
\langle ab|V|cd\rangle n^\sigma_{ca}n^{-\sigma}_{db}\nonumber\\
&+\big(\langle ab|V|cd\rangle-\langle ab|V|dc\rangle\big)
n^\sigma_{ca}n^\sigma_{db}\Big\}.
\label{usual}
\end{align}

The determinant belongs to the whole system, not to the shell. Hybridization can make $n^\sigma$ non-idempotent, meaning $(n^\sigma)^2\ne n^\sigma$, without harming the theorem. For noncollinear spin the exchange term must retain the occupations between opposite spins. For one electron, $n^\sigma_{ac}=u_au_c^*$, and the two products in (\ref{energy}) are both $u_cu_du_a^*u_b^*$. They cancel, so this energy has no one-electron self-interaction.

In DFT+U the determinant is that of the Kohn-Sham orbitals. Theorem 1 gives its on-site interaction energy, not that of the correlated ground state.

\section{The orbital potential}

\paragraph{Theorem 2.} At fixed Coulomb tensor, $dE_{ee}=\sum_\sigma\mathrm{Tr}(V^\sigma dn^\sigma)$ with
\begin{equation}
V^\sigma_{ac}=\frac{\partial E_{ee}}{\partial n^\sigma_{ca}}
=\sum_{bd}\Big[\langle ab|V|cd\rangle n_{db}
-\langle ab|V|dc\rangle n^\sigma_{db}\Big].
\label{potential}
\end{equation}

\paragraph{Proof.} The differential of the direct part is
\begin{equation}
\frac12\sum_{abcd}\langle ab|V|cd\rangle
(dn_{ca}\,n_{db}+n_{ca}\,dn_{db}).
\end{equation}
In the second term rename $a\leftrightarrow b$ and $c\leftrightarrow d$. It becomes $\langle ba|V|dc\rangle n_{db}\,dn_{ca}$, which equals the first by (\ref{sym}). The factor $\tfrac12$ cancels, leaving $\sum\langle ab|V|cd\rangle n_{db}\,dn_{ca}$.

Write the exchange part as $-\tfrac12\sum\langle ab|V|dc\rangle n^\sigma_{ca}n^\sigma_{db}$, as in (\ref{usual}). The same renaming turns $\langle ab|V|dc\rangle$ into $\langle ba|V|cd\rangle$, which equals $\langle ab|V|dc\rangle$ by (\ref{sym}). Again the two terms are equal, and the result is $-\sum\langle ab|V|dc\rangle n^\sigma_{db}\,dn^\sigma_{ca}$. Since $dn=\sum_\sigma dn^\sigma$, reading off the coefficient of $dn^\sigma_{ca}$ gives (\ref{potential}). $\square$

The partial derivative treats the matrix elements as independent. Physical variations are Hermitian, and so is $V^\sigma$. For the direct term, (\ref{sym}) and $n_{db}^*=n_{bd}$ give $\sum\langle cd|V|ab\rangle n_{bd}$, which is its $ca$ element after $b\leftrightarrow d$. For exchange, $\langle ab|V|dc\rangle^*=\langle dc|V|ab\rangle=\langle cd|V|ba\rangle$, and the same renaming applies.

The potential acts on the Kohn-Sham orbitals through the shell. With occupation numbers $f_{i\sigma}$,
\begin{equation}
n^\sigma_{ac}=\sum_i f_{i\sigma}\langle\varphi_a|\psi_{i\sigma}\rangle
\langle\psi_{i\sigma}|\varphi_c\rangle .
\end{equation}
Varying the bra $\langle\psi_{i\sigma}|$ at fixed $\varphi_a$ gives
\begin{equation}
\frac{\delta E_{ee}}{\delta\langle\psi_{i\sigma}|}
=f_{i\sigma}\sum_{ac}|\varphi_a\rangle V^\sigma_{ac}
\langle\varphi_c|\psi_{i\sigma}\rangle .
\end{equation}
The correction is thus a nonlocal operator confined to the shell. If the shell orbitals or the tensor depend on the density or on atomic positions, their derivatives add further terms. For fractional $f_{i\sigma}$, (\ref{energy}) is here taken as the definition of the functional, since Theorem 1 was proved for one determinant.

Multiplying (\ref{potential}) by $n^\sigma_{ca}$ and summing reproduces twice (\ref{energy}), so
\begin{equation}
E_{ee}=\frac12\sum_\sigma\mathrm{Tr}(V^\sigma n^\sigma).
\label{half}
\end{equation}
The sum of orbital energies counts each interaction twice.

\section{Spherical symmetry and rotations}

Let $\varphi_a=R(r)Y_a(\Omega)$ with a common radial function, and let the interaction depend on direction only through the angle $\gamma$ between the two position vectors:
\begin{equation}
V(1,2)=\sum_kv_k(r_1,r_2)P_k(\cos\gamma).
\label{legendre}
\end{equation}
Define $F^k=\iint R^2(r_1)R^2(r_2)v_k(r_1,r_2)r_1^2r_2^2\,dr_1dr_2$. The addition theorem for $P_k$ gives
\begin{equation}
\langle ab|V|cd\rangle=\sum_kF^k\frac{4\pi}{2k+1}\sum_{q=-k}^{k}
\langle a|Y_{kq}|c\rangle\langle b|Y_{kq}^*|d\rangle .
\end{equation}
Parity and angular-momentum addition restrict $k$ to $0,2,\ldots,2l$. For a $d$ shell three numbers, $F^0,F^2,F^4$, fix the tensor. For the bare interaction in atomic units $v_k=r_<^k/r_>^{k+1}$, where $r_<$ and $r_>$ are the smaller and larger radius. In DFT+U the $F^k$ are screened parameters, and a spherical form is assumed even if the crystal is not spherical.

\paragraph{Proposition 1.} If $D$ represents a spatial rotation in the shell, then $E_{ee}[Dn^\sigma D^\dagger]=E_{ee}[n^\sigma]$ with the tensor held fixed.

\paragraph{Proof.} Rotated orbitals are $\sum_{a'}\varphi_{a'}D_{a'a}$. Rotating all four orbitals in (\ref{tensor}) can be undone by rotating both integration variables, because $\gamma$ is unchanged. Hence
\begin{equation}
\sum_{a'b'c'd'}D_{a'a}^*D_{b'b}^*\langle a'b'|V|c'd'\rangle
D_{c'c}D_{d'd}=\langle ab|V|cd\rangle .
\end{equation}
The rotated occupation is $\sum_{ca}D_{c'c}n^\sigma_{ca}D_{a'a}^*$. Inserting it in each product of (\ref{energy}) produces just these four factors of $D$, and the original energy returns. $\square$

Differentiating the invariance gives $V^\sigma[Dn^\uparrow D^\dagger,Dn^\downarrow D^\dagger]=DV^\sigma[n^\uparrow,n^\downarrow]D^\dagger$. This statement differs from a mere change of basis. A change of basis transforms tensor and occupations together and leaves the energy unchanged for every unitary matrix. With a fixed anisotropic tensor, a general unitary transformation of the occupations is a physical change and can alter the energy.

\paragraph{Lemma 2.} Let $U$ be the average of $\langle ab|V|ab\rangle$ over all pairs $a,b$, and $U-J$ the average of $\langle ab|V|ab\rangle-\langle ab|V|ba\rangle$ over $a\ne b$. Then
\begin{align}
\sum_b\langle ab|V|cb\rangle&=MU\delta_{ac},\label{direct}\\
\sum_b\langle ab|V|bc\rangle&=(U+2lJ)\delta_{ac}.\label{exchange}
\end{align}
For $d$ orbitals, $U=F^0$ and $J=(F^2+F^4)/14$.

\paragraph{Proof.} A filled shell is spherical: $\sum_b|Y_b|^2=M/(4\pi)$. In the direct sum the average over the direction of electron 2 removes every $P_k$ with $k>0$. The sum is $MF^0\delta_{ac}$, and averaging its trace over $M^2$ pairs gives $U=F^0$.

For exchange, $\sum_bY_b(1)Y_b^*(2)=(M/4\pi)P_l(\cos\gamma)$. The angular integral therefore contains $P_lP_k$. Expand this product in Legendre polynomials. Acting on $Y_c$, only its $P_l$ component survives, and $\int P_l(\cos\gamma)Y_c(2)\,d\Omega_2=(4\pi/M)Y_c(1)$. The prefactors cancel, so the sum is $X\delta_{ac}$, with
\begin{equation}
X=\sum_kF^k\frac{2l+1}{2}\int_{-1}^{1}P_l(x)^2P_k(x)\,dx .
\end{equation}
Terms with $a=b$ vanish in the antisymmetrized average, so its sum may run over all pairs:
\begin{equation}
U-J=\frac{M^2U-MX}{M(M-1)}=\frac{(2l+1)U-X}{2l}.
\end{equation}
Solving gives $X=U+2lJ$. For $l=2$, $P_2^2=\tfrac15P_0+\tfrac27P_2+\tfrac{18}{35}P_4$ and $\int_{-1}^1P_k^2dx=2/(2k+1)$. The coefficients of $F^0,F^2,F^4$ in $X$ are therefore $1,\tfrac27,\tfrac27$. Comparison with $U+4J$ gives $J=(F^2+F^4)/14$. $\square$

\section{Double counting}

The density functional already contains some on-site interaction. The DFT+U correction is $E_U=E_{ee}-E_{dc}$. Theorem 1 does not determine $E_{dc}$; a prescription is needed. The fully localized choice has the following interpretation.

\paragraph{Proposition 2.} The average of $E_{ee}$ over all determinants formed by filling $N_\uparrow$ and $N_\downarrow$ basis orbitals is
\begin{equation}
E_{dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1).
\label{dc}
\end{equation}

\paragraph{Proof.} Each pair of opposite-spin electrons contributes $\langle ab|V|ab\rangle$, whose average is $U$. Each same-spin pair occupies different orbitals and contributes $U-J$ on average. Counting pairs gives
\begin{equation}
UN_\uparrow N_\downarrow+\frac{U-J}{2}\sum_\sigma N_\sigma(N_\sigma-1).
\end{equation}
Since $2N_\uparrow N_\downarrow+\sum_\sigma N_\sigma^2=N^2$, the $U$ terms combine to $\tfrac U2(N^2-N)$, which gives (\ref{dc}). $\square$

The formula is then continued to fractional $N_\sigma$. Because $dN_\sigma=\mathrm{Tr}\,dn^\sigma$, its derivative is a multiple of the unit matrix, and the complete potential is
\begin{equation}
V_U^\sigma=V^\sigma-\Big[U\big(N-\tfrac12\big)
-J\big(N_\sigma-\tfrac12\big)\Big]\mathbf 1 .
\label{VU}
\end{equation}

\paragraph{The isotropic limit.} If $F^2=F^4=0$, then $J=0$ and $\langle ab|V|cd\rangle=U\delta_{ac}\delta_{bd}$. Equation (\ref{energy}) gives $E_{ee}=\tfrac U2[N^2-\sum_\sigma\mathrm{Tr}(n^\sigma n^\sigma)]$. Subtracting $\tfrac U2(N^2-N)$ leaves
\begin{equation}
E_U=\frac U2\sum_\sigma\mathrm{Tr}(n^\sigma-n^\sigma n^\sigma),
\qquad V_U^\sigma=U\big(\tfrac12\mathbf 1-n^\sigma\big).
\end{equation}
For $U>0$ the correction penalizes occupation eigenvalues between 0 and 1. It lowers eigenorbitals of $n^\sigma$ occupied by more than one half and raises those occupied by less. With anisotropy, $E_U$ also depends on which orbitals are filled. It averages to zero over the determinants of Proposition 2, but need not vanish for each one.

\section{A nearly half-filled model shell}

Take a model $d$ shell with $U=6$ eV, $J=1$ eV and $F^4/F^2=0.625$. Then $F^2=14J/1.625=8.6154$ eV and $F^4=5.3846$ eV. The spin-up shell is full. On average one spin-down electron is shared between $yz$ and $xz$, with populations $\tfrac12$ and coherence $n^\downarrow_{xz,yz}=0.3i$. The occupation eigenvalues are $0.8$ and $0.2$.

The ten spin-up pairs contribute $10(U-J)=50$ eV. By (\ref{direct}), the interaction between the spins is $5U=30$ eV. The spin-down part is the opening two-orbital problem, with
\begin{equation}
W=5.5995-0.7717=4.8278\ \text{eV},
\end{equation}
the direct minus the exchange integral of $yz$ and $xz$. Its energy is $W(0.25-0.09)=0.7725$ eV, so $E_{ee}=80.7725$ eV. From (\ref{dc}), $E_{dc}=3\times30-\tfrac12\times20=80$ eV. Thus
\begin{equation}
E_U=0.7725\ \text{eV}=0.02839\ \text{hartree}.
\end{equation}
Dropping the coherence gives $W/4=1.2070$ eV. Replacing $W$ by its shell average $U-J$ gives $0.16\times5=0.8000$ eV.

In the spin-down potential, the full spin-up shell and the double counting add the constant $30-6\times5.5+1\times0.5=-2.5$ eV. With (\ref{pairpot}), and since the pair holds one electron, the $yz,xz$ block is $W(\mathbf 1-n^\downarrow)-2.5\ \text{eV}$. Its eigenvalues are
\begin{align}
0.2W-2.5\ \text{eV}&=-1.5344\ \text{eV},\nonumber\\
0.8W-2.5\ \text{eV}&=1.3623\ \text{eV}.
\end{align}
The lower one belongs to the orbital with occupation $0.8$. The coherence creates this splitting: without it both diagonal elements are $-0.0861$ eV.

The potential also couples the empty orbitals $x^2-y^2$ and $xy$, with element $(V_U^\downarrow)_{x^2-y^2,xy}=-0.2066i$ eV and equal diagonal elements $2.3278$ eV. The occupation matrix is unchanged by rotations about $z$, so by covariance the potential is diagonal in the magnetic quantum number $m$. The imaginary coherence gives the orbital $(xz-i\,yz)/\sqrt2$, with $m=-1$, occupation $0.8$ and its partner with $m=1$ occupation $0.2$. The orbitals $(x^2-y^2\pm i\,xy)/\sqrt2$, with $m=\pm2$, lie at $2.3278\pm0.2066$ eV: $m=2$ at $2.5344$ eV and $m=-2$ at $2.1212$ eV. These two orbitals have the same charge density, so the direct term gives them the same energy, and the splitting comes from exchange.

The trace $\sum_\sigma\mathrm{Tr}(V_U^\sigma n^\sigma)$ is $-13.4551$ eV. A total energy built from the sum of orbital energies must therefore receive $E_U-\sum_\sigma\mathrm{Tr}(V_U^\sigma n^\sigma)=14.2275$ eV for this correction.

Rotating the occupations by $45^\circ$ about $x$ leaves $E_U=0.7725$ eV. If only diagonal occupations are kept, the value changes from $1.2070$ to $1.7834$ eV, so that truncated functional depends on the axes. Swapping $z^2$ and $xz$ in the occupation matrix is unitary but not a spatial rotation; it gives $0.8826$ eV with the full functional.

The numerical check also evaluates the operator (\ref{operator}) in explicit many-electron wave functions. For a determinant extending beyond the shell, with $\mathrm{Tr}(n^\uparrow-n^\uparrow n^\uparrow)=0.4411$, wave function and functional both give $23.795668$ eV. For a superposition of two determinants they give $28.384$ and $30.224$ eV. The functional then misses the correlation between electrons. The error has no fixed sign: here the functional is too high by $1.840$ eV, while in the two-electron counterexample at the start it is too low by $W/4$ for $W>0$.

\section*{Computed values}
\begin{verbatim}
Gaussian test, largest tensor error: 1.0e-15 hartree
U = 6.000 eV, J = 1.000 eV, F4/F2 = 0.625
F0 = 6.0000 eV, F2 = 8.6154 eV, F4 = 5.3846 eV
Direct shell sum: 30.0000 eV
Exchange shell sum: 10.0000 eV
Determinant test, shell electrons up, down: 1.9466, 1.3801
Determinant test, Tr(n-nn) up: 0.4411
Determinant, energy from wave function: 23.795668 eV
Determinant, energy from functional: 23.795668 eV
Superposition, energy from wave function: 28.383882 eV
Superposition, energy from functional: 30.223710 eV
Example coherence n(xz,yz): 0.0 +0.3i
Example down occupation eigenvalues: [0.2 0.8]
Pair direct integral yz,xz: 5.5995 eV
Pair exchange integral yz,xz: 0.7717 eV
Pair element W: 4.8278 eV
Example E_ee: 80.7725 eV
Example E_dc: 80.0000 eV
Example E_U: 0.7725 eV = 0.028387 hartree
E_U without coherence: 1.2070 eV
Simplified (U-J)/2 Tr(n-nn): 0.8000 eV
V_U diagonal xy: up -2.9005 eV, down 2.3278 eV
V_U diagonal yz: up -2.1288 eV, down -0.0861 eV
V_U diagonal z2: up -2.4414 eV, down 3.0165 eV
V_U diagonal xz: up -2.1288 eV, down -0.0861 eV
V_U diagonal x2-y2: up -2.9005 eV, down 2.3278 eV
V_U down (xz,yz): 0.0000 -1.4484i eV
V_U down (x2-y2,xy): 0.0000 -0.2066i eV
V_U down, yz-xz block eigenvalues (eV): [-1.5344  1.3623]
V_U down, all eigenvalues (eV): [-1.5344  1.3623  2.1212  2.5344  3.0165]
Sum of Tr(V_U n): -13.4551 eV
Band-sum correction E_U - Tr(V_U n): 14.2275 eV
Rotation about x: 45.0 degrees
E_U after rotation: 0.7725 eV
Diagonal-only E_U after rotation: 1.7834 eV
E_U after swapping z2 and xz, not a rotation: 0.8826 eV
\end{verbatim}
